The Conductance Peak of a Spin-Degenerate Level under Coulomb Blockade

Consider a transistor so small and cold that it conducts through a single spin-degenerate level, weakly coupled to its contacts. If its first conductance peak is taken to mark the gate voltage at which the level crosses the Fermi energy, the level is misplaced by an amount proportional to temperature. When the device warms, the peak moves although no trapped charge has changed, and the drift may be blamed on traps in the oxide. The distance between the first two peaks, read as the charging energy, is wrong as well. These errors come from spin: an empty level can be filled in two ways, while an occupied one can be emptied in one.

Consider one orbital level of energy ε between a source (L) and a drain (R). It is degenerate in spin, and the charging energy U is so large that it never holds two electrons. The states are then 0, ↑ and ↓. An electron of given spin tunnels between the level and lead l at the rate Γ_l if the final state is free. These rates are the same for both spins and, for the present, independent of energy. Write Γ = Γ_L + Γ_R. The rate description, called sequential tunnelling, requires ħΓ ≪ kT, so that the level is sharp on the thermal scale. Other orbitals are assumed to lie many kT away, and there is no magnetic field.

Let f_l be the Fermi function of lead l at the energy ε. Each of the two spins can enter the empty level at the rate Γ_l f_l. The electron in an occupied level has one spin and leaves at the rate Γ_l(1 − f_l). With P0 the probability of the empty state and P1 that of the two occupied states together, stationarity requires

2(Γ_L f_L + Γ_R f_R) P0 = [Γ_L(1 − f_L) + Γ_R(1 − f_R)] P1.

Together with P0 + P1 = 1 this gives

P0 = [Γ_L(1 − f_L) + Γ_R(1 − f_R)]/D,

P1 = 2(Γ_L f_L + Γ_R f_R)/D.

The denominator D is the sum of the two numerators. Since (1 − f_l) + 2f_l = 1 + f_l,

D = Γ_L(1 + f_L) + Γ_R(1 + f_R).

Let e be positive, and let I be e times the net number of electrons per unit time passing from left to right. Counting at the left barrier,

I = e[2Γ_L f_L P0 − Γ_L(1 − f_L) P1].

Inserting the probabilities gives

I = (2eΓ_L/D){f_L[Γ_L(1 − f_L) + Γ_R(1 − f_R)] − (1 − f_L)[Γ_L f_L + Γ_R f_R]}.

The two terms with Γ_L inside the braces cancel. Those with Γ_R leave f_L(1 − f_R) − (1 − f_L)f_R = f_L − f_R, so that

I = 2eΓ_LΓ_R(f_L − f_R)/D.

Now let the chemical potentials of the leads differ by eV. At V = 0 the current vanishes for every ε. A small displacement of the level caused by the bias therefore changes I only at second order in V, and the way the bias divides between the barriers does not affect the linear conductance. To first order, f_L − f_R = eV(−∂f/∂ε), where f is now the common equilibrium function. With energies measured from the Fermi energy, f = 1/(e^x + 1) and x = ε/kT, so

−∂f/∂ε = f(1 − f)/kT.

In the denominator it is enough to put V = 0, where D = Γ(1 + f). With γ = Γ_LΓ_R/Γ the conductance is

G = (2e²γ/kT) f(1 − f)/(1 + f).

To find its maximum, write X = e^x. Then f = 1/(X + 1), 1 − f = X/(X + 1) and 1 + f = (X + 2)/(X + 1), and hence

f(1 − f)/(1 + f) = X/[(X + 1)(X + 2)] = 1/(X + 3 + 2/X).

The place of the maximum is decided by X + 2/X. Because

X + 2/X = 2√2 + (√X − √(2/X))²,

this sum is smallest when X = 2/X, that is, at X = √2 and nowhere else. The peak therefore lies at

ε_peak = kT ln √2 = (kT/2) ln 2.

The sign is positive: the level stands above the Fermi energy. The ratio Γ_L/Γ_R enters γ, and so the height of the peak, but not its position.

The reason for the sign can be seen by writing the conductance as a product. In equilibrium P0 = (1 − f)/(1 + f), and therefore

G = (2e²γ/kT) f P0.

Transport needs an empty level and an electron in the lead with enough energy to fill it. Raising the level helps the first and hinders the second. Since P0 = 1/(1 + 2e^(−x)),

d ln P0/dx = 2e^(−x)/(1 + 2e^(−x)) = P1,

d ln f/dx = −(1 − f).

The peak is where the gain equals the loss, P1 = 1 − f, which is the same as P0 = f. At x = 0 the loss is 1/2, but the two occupied states make P1 equal to 2/3. The conductance is thus still rising as the level passes upward through the Fermi energy. At x = ln 2 the level is empty half of the time, P1 = 1/2, while 1 − f = 2/3, and the conductance is already falling. The maximum lies midway between these two points. There

f = P0 = 1/(√2 + 1) = √2 − 1 ≈ 0.414,

P1 = 2 − √2 ≈ 0.586.

The whole line has a simple shape about its centre. Put x = (ln 2)/2 + y, so that X = √2 e^y and 2/X = √2 e^(−y). Then

G = (2e²γ/kT)/(3 + 2√2 cosh y).

The line is symmetric, although its centre is displaced. Since (3 + 2√2)(3 − 2√2) = 1, its height is

G_max = (2e²γ/kT)(3 − 2√2).

At half height 3 + 2√2 cosh y = 2(3 + 2√2), which gives cosh y = 2 + 3/(2√2). The full width is

2kT arcosh[2 + 3/(2√2)] ≈ 3.57 kT.

A level without spin has G = (e²γ/kT) f(1 − f), with its peak at f = 1/2 and height e²γ/(4kT). Spin thus raises the peak by the factor 8(3 − 2√2) ≈ 1.37 at equal γ and temperature. This is less than two because the two spins compete for one place.

Both the degeneracy and the blockade are needed for the displacement. If U = 0, the spins are independent channels, each proportional to f(1 − f), and the peak returns to x = 0. If a magnetic field splits the spins by many kT, the upper one is out of reach, and the peak occurs when the lower one meets the Fermi energy. The numerical rate equation gives zero displacement, to four decimals in units of kT, both for U = 0 and for a splitting of 40 kT. For N degenerate states under the same blockade, the filling rate has the factor N in place of 2. The same algebra leads to

G = (Ne²γ/kT)/(X + N + 1 + N/X),

whose maximum is at X = √N, or ε = (kT/2) ln N. A valley degeneracy would therefore have to be counted together with spin.

The second electron gives the mirror image. Near the transition between one and two electrons, the relevant energy is ε + U. There are two singly occupied states and one doubly occupied state, so there is now one way to fill and there are two ways to empty. This exchanges f and 1 − f, which changes the sign of the energy measured from the Fermi level:

ε + U = −(kT/2) ln 2.

Between the first and the second peak, the level consequently moves down by

(kT/2) ln 2 + U + (kT/2) ln 2 = U + kT ln 2.

This is the error in the charging energy mentioned at the start: the spacing exceeds U by kT ln 2.

The position of the first peak survives a finite bias if the level energy is measured from the midpoint of the two chemical potentials. Put these at ±eV/2 and let q = e^(eV/2kT). Then f_L = 1/(1 + X/q) and f_R = 1/(1 + Xq), so

f_L − f_R = X(q − 1/q)/[(1 + X/q)(1 + Xq)].

Multiplying D by the same two brackets gives

D(1 + X/q)(1 + Xq) = Γ_L(2 + X/q)(1 + Xq) + Γ_R(2 + Xq)(1 + X/q).

The first product is 2 + X² + X(2q + 1/q), and the second is 2 + X² + X(q + 2/q). Dividing numerator and denominator by X, one finds

I = 2eΓ_LΓ_R(q − 1/q)/[Γ(X + 2/X) + Γ_L(2q + 1/q) + Γ_R(q + 2/q)].

At fixed V the level energy again enters only through X + 2/X. The current peak stays at X = √2 for any bias, as long as the model itself holds. What changes with V is the height and the width. As V tends to zero, q − 1/q becomes eV/kT and the denominator becomes Γ(X + 3 + 2/X), which returns the linear result.

For an example, take a short In2O3 transistor channel that acts as a dot between two tunnel barriers. The conduction band of In2O3 has a single s-like valley, so spin is the only degeneracy of its lowest level. The following values are rough typical ones: effective mass 0.2 electron masses, a square channel of side 15 nm and thickness 3 nm, and 5 nm of gate oxide with relative permittivity 16. The temperature is 4.2 K, so kT = 0.3619 meV. The source and drain capacitances, 1 aF each, and the rates Γ_L = 2 × 10⁹ s⁻¹ and Γ_R = 1 × 10⁹ s⁻¹ are round choices.

A parallel-plate estimate gives a gate capacitance of 6.38 aF and a total of 8.38 aF. The charging energy is e²/C = 19.1 meV, or 53 kT. The gate moves the level by the fraction α = 6.38/8.38 = 0.761 of the change in gate voltage. For a hard-wall box, the next lateral orbital lies 25 meV higher. Between the 0.3 eV barriers used below, the spacing along the channel falls to about 20 meV. The non-parabolicity of the band, which the 3 nm confinement probes about 0.2 eV above its edge, lowers it further. Double occupancy and excited orbitals are thus far out of thermal reach. The displacement is

ε_peak = 0.3619 meV × 0.3466 = 0.125 meV,

which corresponds to 0.1254/0.761 = 0.165 mV on the gate. A more positive gate voltage lowers the level, so the first peak appears at a gate voltage lower by this amount than the one at which the level meets the Fermi energy. As the temperature rises, the peak moves further in that direction by

k ln 2/(2eα) = 39 μV/K.

The full width is 3.57 × 0.3619 = 1.29 meV, or 1.70 mV on the gate. The displacement is about a tenth of the width. It is easier to recognize in the drift with temperature than in a single trace, provided that the electrostatic offset of the device is itself stable. The measuring bias must also be small or applied symmetrically. With the source grounded, a drain voltage V moves the midpoint of the chemical potentials by eV/2 but the level only by the drain's share C_D/C of eV, where C_D is the drain capacitance. The peak then shifts on the gate by V(1/2 − C_D/C)/α, which is 0.025 mV for V = 0.05 mV, or 15 per cent of the displacement.

For the height, γ = (2 × 1/3) × 10⁹ s⁻¹ = 6.67 × 10⁸ s⁻¹. With kT/e = 0.3619 mV,

G_max = 2eγ × 0.1716/(kT/e) = 0.101 μS.

A spinless level with the same rates would give 0.074 μS.

The largest correction found here to the position in linear response at 4.2 K comes from the assumption that the rates do not depend on energy. Suppose that the gate moves the level but leaves the barriers unmoved. A higher level then faces a lower barrier. For a barrier of width w and height φ above the level, the leading factor in the rate is e^(−2κw), with κ = √(2mφ)/ħ. Raising the level by dε lowers φ by dε and κ by κdε/(2φ). If the two barriers are alike enough for both rates to have the same logarithmic slope, ln γ has this slope too:

b = d ln γ/dε = κw/φ.

Near the peak, cosh y ≈ 1 + y²/2, and hence

ln(3 + 2√2 cosh y) ≈ ln(3 + 2√2) + cy²/2,

c = 2√2/(3 + 2√2) = 6√2 − 8 ≈ 0.485.

With δ the extra displacement and y = δ/kT, the maximum of bδ − cδ²/(2(kT)²) is at

δ = b(kT)²/c.

For w = 3 nm and φ = 0.3 eV, κ = 1.255 nm⁻¹ and b = 1.255 × 3/0.3 = 12.55 eV⁻¹. The peak then moves up by a further 3.4 μeV, which is 2.7 per cent of the main displacement. Matching the waves at a barrier between the dot and a metal, whose electrons have a kinetic energy of 5 eV, gives a slope of 13.2 eV⁻¹. The exponential thus carries most of the dependence. The same matching, with the hard-wall wave number and an attempt frequency, gives a rate of about 2.4 × 10⁹ s⁻¹. The quasi-bound state between two such barriers, which leaks into them, has 1.8 × 10⁹ s⁻¹ per barrier and a slope of 12.7 eV⁻¹. The chosen rates thus have a suitable size for such a barrier. If the top of the barrier partly follows the level, the correction is smaller. Because δ grows as T² and the main displacement as T, their ratio grows as T. By this formula it would be about 26 per cent at 40 K.

A second correction comes from virtual tunnelling. By the golden rule, the squared tunnelling amplitude times the density of lead states, summed over the leads, is g = ħΓ/2π per spin. In second order an empty level is lowered by hops of either spin into it:

δE0 = −2g ∫ f(ω)/(ε − ω) dω.

A singly occupied level is lowered by hops of its electron out to empty lead states and by hops of an opposite spin in:

δE1 = −g ∫ [1 − f(ω)]/(ω − ε) dω − g ∫ f(ω)/(ε + U − ω) dω.

Principal values are meant. In the first term of δE1, the part without f is the integral of 1/(ω − ε), which vanishes for a wide symmetric band. The rest of that term is −g ∫ f/(ε − ω) dω. Subtracting δE0 gives the shift of the energy needed to add an electron:

δE1 − δE0 = g ∫ f(ω)[1/(ε − ω) − 1/(ε + U − ω)] dω.

For lead energies between about kT and U below the Fermi energy, the bracket is roughly 1/|ω|. The integral is therefore of the order of ln(U/kT), which is 4.0 here. With ħΓ = 1.97 μeV, numerical integration gives a shift of 1.3 μeV, or 1 per cent of the main displacement. It is positive, so the unshifted level must lie lower by this amount at the peak. This is one contribution of first order in Γ, not the complete correction to the conductance at that order. The small parameter itself, ħΓ/kT, is 0.55 per cent. Cooling makes it larger: ħΓ would equal kT at about 0.02 K, and the rate equation requires temperatures well above that.

At higher temperature the finite charging energy and the excited orbitals begin to matter. A rate equation with three orbitals and all 64 occupations, with energy-independent rates, puts the peak at 0.597 meV at 20 K, in agreement with the law. At 40 K it gives 1.150 meV instead of 1.195 meV, which is 3.7 per cent lower. Double occupancy alone accounts for about 3.3 of these 3.7 per cent. The small remainder assumes the hard-wall spacing of 25 meV, equal rates for all orbitals and no exchange. Between the barriers chosen, the excited orbital along the channel lies lower and tunnels about five times faster than the lowest one, so this share is only indicative. Within this model and with U = 19 meV, barriers that the gate leaves unmoved would thus disturb the law at 40 K more strongly than double occupancy and excited orbitals do. This comparison depends steeply on U, which is only roughly known: the deviation is about 1 per cent for U = 25 meV, 12 per cent for 15 meV and 28 per cent for 12 meV, where it exceeds the barrier effect. In a magnetic field the spin splitting, for a g-factor of 2, equals kT at 3.1 T, so the field should be well below this if the full displacement is to be seen.

The model stands at some distance from an ordinary In2O3 transistor. Such a device is built for room temperature and has contacts of low resistance, whereas the example needs cold operation and a tunnel barrier at each end. At 300 K, kT is about 26 meV, larger than the charging energy of 19 meV, and the blockade is lost. Disorder in a real film can also make the dot smaller than the drawn channel, which changes U and α. The displacement in energy does not depend on either while U remains far above kT, but its value in gate voltage scales as 1/α. The parallel-plate estimate leaves out fringing fields, so 0.165 mV is less certain than 0.125 meV. With fringing, a conducting 15 nm square on this oxide, backed by a medium of relative permittivity 3.9, has a gate capacitance near 12 aF, which gives α ≈ 0.85, a displacement of about 0.15 mV and e²/C ≈ 12 meV. The repulsion of two electrons in the lowest orbital, screened by the gate alone, comes out near 29 meV in first order. Correlation between the two electrons lowers the addition energy to about 22 meV and places the triplet states only about 15 meV above the singlet, which is still far out of reach at 4.2 K. The estimates of the charging energy thus range from about 12 to 22 meV. Among the assumptions examined, the one that a real barrier breaks most clearly is the constancy of the rates, at a cost of up to about 3 per cent at 4.2 K for the barrier chosen, in linear response. At equal κw this cost scales as 1/φ: it is 8 per cent for φ = 0.1 eV and 27 per cent for 0.03 eV, so low barriers, such as disorder or a gate may form, disturb the law far more. The cost also grows with bias as the current peak flattens. For the barrier chosen it reaches about 11 per cent at eV = 5kT and 9 per cent at the opposite polarity. One electron on the channel area corresponds to an oxide field of 0.05 MV/cm, far below the breakdown field of a good gate oxide, roughly several MV/cm. The constant gate voltage needed to bring the level near the Fermi energy in the first place is not part of this estimate. The numerical output below lists the remaining values.

Numbers as computed

```
GENERAL RESULTS (rate equation, energies in kT)
peak position, formula (ln 2)/2: 0.34657
peak position, rate equation: 0.34657
peak position without blockade (U=0): 0.0000
peak position, spin splitting 40 kT: 0.0000
second-electron peak, eps+U: -0.3466
Fermi function at peak: 0.4142
P0 and P1 at peak: 0.4142, 0.5858
line factor at peak 3-2*sqrt(2): 0.1716
full width at half maximum: 3.5679 kT
logarithmic curvature c: 0.4853
IN2O3 EXAMPLE: INPUTS
temperature: 4.2 K; mass: 0.2 m_e
channel side, thickness: 15.0, 3.0 nm
oxide permittivity, thickness: 16.0, 5.0 nm
source and drain capacitance, each: 1.0 aF
left, right rates: 2.0e+09, 1.0e+09 1/s
barrier height, width: 0.3 eV, 3.0 nm
metal kinetic energy: 5.0 eV; bias: 0.05 mV
IN2O3 EXAMPLE: RESULTS
kT: 0.3619 meV
gate, total capacitance: 6.38, 8.38 aF
charging energy U: 19.13 meV; U/kT: 52.9
gate lever arm: 0.761
lateral orbital spacing: 25.07 meV
vertical orbital spacing: 627 meV
level above Fermi energy at peak: 0.1254 meV
same, as gate voltage: 0.1648 mV
gate drift with temperature: 39.2 uV/K
gamma: 6.667e+08 1/s
peak conductance: 0.1013 uS
spinless peak conductance: 0.0738 uS
ratio of the two: 1.3726
full width: 1.291 meV = 1.696 mV gate
NEGLECTED EFFECTS
rate estimated from barrier matching: 2.37e+09 1/s
barrier decay constant: 1.255 1/nm
slope b, exponential / matched: 12.55 / 13.16 1/eV
peak moved by barrier slope: 3.39 ueV
  as part of main shift: 2.70 %
lifetime width hbar*Gamma: 1.975 ueV
  as part of kT: 0.55 %
level renormalization: 1.280 ueV
  as part of main shift: 1.02 %
peak moved by bias, size: 0.00 ueV
field where spin splitting = kT (g=2): 3.13 T
oxide field of one electron: 0.050 MV/cm
finite U and excited orbitals: T, law, 64-state peak
  4.2 K: 0.1254 meV, 0.1254 meV
  10.0 K: 0.2987 meV, 0.2987 meV
  20.0 K: 0.5973 meV, 0.5972 meV
  40.0 K: 1.1946 meV, 1.1504 meV
```
